# Kanamori parameters of cubic $d$ orbitals: limits and scaling

**On the premises.** Five real orbitals $\phi_a=R(r)Y_a(\mathbf n)$, with $\mathbf n$ a unit vector, share one radial function. Electrons interact through a static potential $V(|\mathbf r-\mathbf r'|)$. The Slater integral $F^k$ ($k$ is a label) is the radial average of the coefficient of the Legendre polynomial $P_k(\mathbf n\cdot\mathbf n')$ in $V$. Then

$$H=\tfrac12\sum(ab|cd)\,c^\dagger_{a\sigma}c^\dagger_{c\sigma'}c_{d\sigma'}c_{b\sigma},$$

$$(ab|cd)=\sum_{k=0,2,4}F^k\iint Y_aY_b(\mathbf n)\,P_k\,Y_cY_d(\mathbf n')\,d\Omega\,d\Omega'.$$

The Kanamori form keeps $U=(aa|aa)$, $U'_{ab}=(aa|bb)$ and $J_{ab}=(ab|ab)$, which is both exchange and pair hopping. The Racah parameters are

$$A=F^0-\frac{F^4}{9},\qquad B=\frac5{49}\left(\frac{F^2}{5}-\frac{F^4}{9}\right),\qquad C=\frac{5F^4}{63}.$$

**On why these combinations appear.** Inversion gives $F^k=\frac75(2k+1)C+A\,\delta_{k0}+49B\,\delta_{k2}$. The $C$ term is an angular contact interaction, because $\sum_k(2k+1)P_k=4\pi\delta(\mathbf n-\mathbf n')$.

Write $Y_a=\sqrt{15/8\pi}\;\mathbf n\cdot Q_a\mathbf n$ with symmetric traceless matrices obeying $\operatorname{tr}Q_aQ_b=\delta_{ab}$. The $t_{2g}$ matrix $Q_{xy}$ has $1/\sqrt2$ at positions $xy$ and $yx$, and likewise for $xz$ and $yz$. The $e_g$ matrices are $Q_{x^2-y^2}=\operatorname{diag}(1,-1,0)/\sqrt2$ and $Q_{z^2}=\operatorname{diag}(-1,-1,2)/\sqrt6$.

Such matrices satisfy $\operatorname{tr}Q^4=\frac12(\operatorname{tr}Q^2)^2$, so there is a single quartic rotational invariant. Every normalised real orbital therefore shares the $z^2$ value $4\pi\int Y^4d\Omega=15/7$, which fixes the $C$ term. The $B$ term follows from the quadrupole moments

$$\int Y_aY_b\left(\mathbf n\mathbf n^T-\tfrac13\mathbf 1\right)d\Omega=\tfrac27M_{ab},\qquad M_{ab}=Q_aQ_b+Q_bQ_a-\tfrac23\delta_{ab}\mathbf 1,$$

since $P_2$ is $\frac32$ times the trace of the product of the brackets for $\mathbf n$ and $\mathbf n'$. Altogether,

$$(ab|cd)=(A+C)\,\delta_{ab}\delta_{cd}+C(\delta_{ac}\delta_{bd}+\delta_{ad}\delta_{bc})+6B\operatorname{tr}(M_{ab}M_{cd}).\tag{1}$$

**On one $U$ and four values of $J$.** The trace identity gives $\operatorname{tr}M_{aa}^2=2/3$, so every real orbital has

$$U=A+4B+3C=F^0+\tfrac4{49}(F^2+F^4).$$

This includes $\phi_a\cos\theta+\phi_b\sin\theta$. Comparing coefficients of $\cos^2\theta\sin^2\theta$ in its self-interaction gives $U'_{ab}=U-2J_{ab}$ for every pair. Equation (1) supplies the exchange:

| Pair | $M_{ab}$ | $J_{ab}$ |
|---|---|---|
| two $t_{2g}$ orbitals | $Q/\sqrt2$ of the third | $3B+C$ |
| $z^2$, $x^2-y^2$ | $-2Q_{x^2-y^2}/\sqrt6$ | $4B+C$ |
| $xy$, $x^2-y^2$ | $0$ | $C$ |
| $xy$, $z^2$ | $-2Q_{xy}/\sqrt6$ | $4B+C$ |
| $xz$ or $yz$, $x^2-y^2$ | $Q_{xz}/\sqrt2$ or $-Q_{yz}/\sqrt2$ | $3B+C$ |
| $xz$ or $yz$, $z^2$ | $Q_{xz}/\sqrt6$ or $Q_{yz}/\sqrt6$ | $B+C$ |

**On what the Kanamori form drops.** With three or four distinct orbitals the Kronecker terms of (1) vanish, leaving multiples of $B$. The nonzero magnitudes are $\sqrt3B$, $3B$ and $2\sqrt3B$, for example

$$(xz,xz|z^2,x^2-y^2)=-2\sqrt3B,\qquad(xy,yz|xz,x^2-y^2)=3B.$$

Within $t_{2g}$ alone or $e_g$ alone, each $M_{ab}$ with $a\ne b$ is trace-orthogonal to those of all other pairs and to every $M_{aa}$. The Kanamori form is thus complete within either shell.

**On small and large $B/C$.** For $N$ electrons, $A$ contributes the constant $AN(N-1)/2$. Multiplet splittings in units of $C$ therefore depend on the single ratio $B/C$.

The ten pairs have the mean exchange $\bar J=\frac52B+C=\frac5{98}(F^2+F^4)$. Their relative spread is

$$\frac{4B}{\bar J}\simeq\frac{4B}{C}\left(1-\frac{5B}{2C}\right)\quad(B\ll C),\qquad\frac{4B}{\bar J}\simeq\frac85\left(1-\frac{2C}{5B}\right)\quad(B\gg C).$$

The leading terms cross at $B/C=2/5$, or $F^4/F^2=9/19$. At $B=0$, where $F^4/F^2=9/5$, all five orbitals obey the Kanamori form with one $J=C$.

**On dimensions.** Take the model $R\propto r^2e^{-r/2\ell}$, with mean radius $7\ell$, and $V(r)=e^2e^{-r/\lambda}/4\pi\varepsilon_0r$. It contains one energy and one pure number,

$$E_0=\frac{e^2}{4\pi\varepsilon_0\ell},\qquad\kappa=\frac\ell\lambda.$$

Stretching both lengths by a common factor divides every interaction by that factor. Fourier transformation of $V$, with wave number $q/\ell$, gives

$$\frac{F^k}{E_0}=(2k+1)\frac2\pi\int_0^\infty\frac{q^2f_k^2}{q^2+\kappa^2}\,dq.\tag{2}$$

Here $f_k=\int_0^\infty s^6e^{-s}j_k(qs)\,ds/6!$, with $j_k$ a spherical Bessel function:

$$(f_0,f_2,f_4)=\frac{\left(1-\frac{10}3q^2+q^4,\;\;\frac8{15}q^2(7-3q^2),\;\;\frac{16}3q^4\right)}{(1+q^2)^6}.$$

**On weak screening, $\kappa\ll1$.** Split the kernel of (2) as $1-\kappa^2/(q^2+\kappa^2)$. Because $f_0(0)=1$, the narrow Lorentzian subtracts $\kappa$ from $F^0/E_0$. For $k=2,4$ the form factor vanishes as $q^k$, so the leading correction is $-\kappa^2(2k+1)\frac2\pi\int f_k^2q^{-2}dq$. These integrals are beta functions, and

$$\frac U{E_0}=u_0-\kappa+O(\kappa^2),$$

$$\frac B{E_0}=b_0(1-10\kappa^2)+O(\kappa^4),\qquad\frac C{E_0}=c_0\left(1-\tfrac{15}7\kappa^2\right)+O(\kappa^4),$$

with $u_0$ = 0.138, $b_0$ = 8.87 × 10⁻⁴ and $c_0$ = 0.00353. The first-order term is the constant $-e^2/4\pi\varepsilon_0\lambda$ in $V$, which shifts $A$ and leaves every $J$ unchanged. At $\kappa=0$, $F^4/F^2=15/23$, $B/C$ = 0.251 and $U/J_{t_{2g}}$ = 22.3, whatever the orbital size.

**On strong screening, $\kappa\gg1$.** Expand the kernel as $q^2/\kappa^2-q^4/\kappa^4+\dots$. The moment $g=\frac2\pi\int q^2f_k^2dq=7/2^{11}$ is the same for all three $k$, and

$$\frac{F^k}{E_0}=\frac{(2k+1)g}{\kappa^2}\left[1-\frac{5+2k(k+1)}{45\kappa^2}+O(\kappa^{-4})\right].$$

The leading order cancels in $A$ and $B$:

$$\frac A{E_0}\simeq\frac{8g}{9\kappa^4},\qquad\frac B{E_0}\simeq\frac{4g}{63\kappa^4},\qquad\frac C{E_0}\simeq\frac{5g}{7\kappa^2}\left(1-\frac1{\kappa^2}\right).$$

Thus $C$ scales as $\lambda^2/\ell^3$ and the non-Kanamori elements as $\lambda^4/\ell^5$. The contact limit $U=3J$, $U'=J$ is approached as

$$\frac BC\simeq\frac4{45\kappa^2},\qquad\frac U{J_{t_{2g}}}\simeq3+\frac4{5\kappa^2}.$$

**On the range between.** The function $q^2(f_2^2-f_4^2)$ integrates to zero and has the sign of $7-13q^2$. The decreasing weight $1/(q^2+\kappa^2)$ favours its positive part. Hence $B>0$ at every finite $\kappa$, and the four exchange values keep their order.

Define each crossover as the point where a quantity falls to half its unscreened value. Equation (2) gives $\kappa$ = 0.109 for $U$, 0.344 for $B$, 0.456 for $B/C$ and 0.758 for $C$. Screening halves $U$ first, then the spread of the exchange, and last its common part.

**On the crystal field.** Add orbital energies $\epsilon_a$ and consider two electrons of parallel spin. The determinants $|xz,yz\rangle$ and $|xy,x^2-y^2\rangle$ form a closed block: the remaining determinant with their mirror parities, $|xy,z^2\rangle$, decouples by (1). The diagonal interactions are $U-3J_{ab}$, and the coupling is

$$(xz,xy|yz,x^2-y^2)-(xz,x^2-y^2|yz,xy)=-6B.$$

Measure energies from $\epsilon_{xy}+\epsilon_{x^2-y^2}$, and let $\Delta$ be the excess of $\epsilon_{xz}+\epsilon_{yz}$ over this sum. Then

$$H=\begin{pmatrix}A-5B+\Delta&-6B\\-6B&A+4B\end{pmatrix},\qquad E_\pm=A+\frac{\Delta-B}2\pm\frac12\sqrt{(\Delta-9B)^2+(12B)^2}.$$

For $|\Delta|\ll B$,

$$E_-\simeq A-8B+\frac45\Delta-\frac4{25}\,\frac{\Delta^2}{15B},$$

so at $\Delta=0$ the Kanamori form, which drops the coupling, puts the lower level $3B$ too high. The error peaks at $6B$ for $\Delta=9B$, where the determinants mix equally. For $|\Delta-9B|\gg12B$ it falls to $36B^2/|\Delta-9B|$. The crossover lies at $|\Delta-9B|\approx12B$ and is independent of $A$.

**On the numbers for FeSe.** For the Fe site of a five-orbital model, assume $\ell$ = 0.12 Å and $\lambda$ = 0.4 Å, so that $E_0$ = 120 eV. Two further assumed screening lengths and the unscreened case show the trend. All values come from (2) and belong to the model, not to the material.

| $\lambda$ (Å) | $\kappa$ | $U$ (eV) | $J_{t_{2g}}$ (eV) | $J_{e_g}$ (eV) | $C$ (eV) | $B/C$ |
|---|---|---|---|---|---|---|
| $\infty$ | 0 | 16.6 | 0.742 | 0.849 | 0.423 | 0.251 |
| 1.2 | 0.100 | 8.73 | 0.706 | 0.804 | 0.414 | 0.235 |
| 0.4 | 0.300 | 3.49 | 0.540 | 0.600 | 0.359 | 0.168 |
| 0.12 | 1 | 0.663 | 0.184 | 0.193 | 0.159 | 0.0533 |

The chosen $\kappa$ = 0.300 lies beyond the crossover of $U$ and before that of $B$. It gives $B$ = 60.3 meV and $\bar J$ = 0.510 eV, with $U'$ ranging from 2.29 to 2.77 eV. The largest non-Kanamori element has magnitude 0.209 eV.

An assumed $\Delta$ = 0.3 eV falls inside the mixing window, which is centred at $9B$ = 0.542 eV with half-width $12B$ = 0.723 eV. The four-index coupling then lowers the two-electron level $E_-$ by 0.260 eV, or 0.511 times the mean exchange.